# Why a saturated ALD cycle can leave most sites empty: a numerical check

```python
"""Random sequential adsorption with nearest-neighbour exclusion, square lattice.

Result under test: irreversible, immobile adsorption stops at a coverage
theta_J near 0.364 molecules per site, well below a full monolayer.
  y      = 1 - exp(-k t): fraction of sites attempted at least once
  k      = attempt rate per site, t = exposure time
  theta  = adsorbed molecules per lattice site
Series: theta(y) = sum_n (-1)^(n-1) c_n y^n / n!, where c_n is the number of
ordered ways to grow a connected cluster from one site to n sites.
The series (cluster enumeration) is compared with direct simulation.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import dblquad

rng = np.random.default_rng(20240)
mp.mp.dps = 30
CHAIN = [(0, 1), (0, -1)]
NEAREST = [(0, 1), (0, -1), (1, 0), (-1, 0)]
WITH_DIAGONALS = NEAREST + [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def jam(arrival, offsets, active=None):
    """Final state, given the first-attempt time (below 2) of every site."""
    undecided = np.ones(arrival.shape, bool) if active is None else active.copy()
    filled = np.zeros(arrival.shape, bool)
    while undecided.any():
        waiting = np.where(undecided, arrival, 2.0)
        earliest = undecided.copy()
        for shift in offsets:
            earliest &= arrival < np.roll(waiting, shift, (0, 1))
        filled |= earliest
        decided = earliest.copy()
        for shift in offsets:
            decided |= np.roll(earliest, shift, (0, 1))
        undecided &= ~decided
    return filled


def literal_adsorption(attempts, side, offsets):
    """Attempts taken one by one, with repeated attempts at the same site."""
    filled = np.zeros((side, side), bool).tolist()
    for site in attempts.tolist():
        row, col = divmod(site, side)
        if not filled[row][col] and not any(
                filled[(row + dr) % side][(col + dc) % side]
                for dr, dc in offsets):
            filled[row][col] = True
    return np.array(filled)


def growth_counts(largest):
    """c_1..c_largest; clusters are bit masks, stored up to translation."""
    width = 40
    base = width + 20
    clusters = {1 << base: 1}
    counts = [1]
    for size in range(1, largest):
        total = 0
        grown = {}
        for cluster, weight in clusters.items():
            border = ((cluster << 1) | (cluster >> 1) | (cluster << width)
                      | (cluster >> width)) & ~cluster
            total += weight * border.bit_count()
            if size == largest - 1:
                continue
            while border:
                bit = border & -border
                border ^= bit
                new = cluster | bit
                position = bit.bit_length() - 1
                if position < base:
                    new <<= base - position
                grown[new] = grown.get(new, 0) + weight
        counts.append(total)
        clusters = grown
    return counts


def lattice_gas(side, sweeps, hopping):
    """Adsorption attempts on empty sites; optional hops of filled sites."""
    n = side * side
    near = [[((s // side + dr) % side) * side + (s % side + dc) % side
             for dr, dc in NEAREST] for s in range(n)]
    filled = [0] * n
    sites = rng.integers(n, size=n * sweeps).tolist()
    directions = rng.integers(4, size=n * sweeps).tolist()
    for site, direction in zip(sites, directions):
        a, b, c, d = near[site]
        if filled[site]:
            if hopping:
                target = near[site][direction]
                p, q, r, s = near[target]
                if filled[p] + filled[q] + filled[r] + filled[s] == 1:
                    filled[site] = 0
                    filled[target] = 1
        elif not (filled[a] or filled[b] or filled[c] or filled[d]):
            filled[site] = 1
    return sum(filled) / n


# The fast solver must reproduce the literal process site by site.
small = 100
for offsets in (NEAREST, WITH_DIAGONALS):
    attempts = np.concatenate([rng.integers(small**2, size=14 * small**2),
                               np.arange(small**2)])
    first = np.unique(attempts, return_index=True)[1] / len(attempts)
    fast = jam(first.reshape(small, small), offsets)
    assert np.array_equal(fast, literal_adsorption(attempts, small, offsets))

# Chain: closed form against simulation on many separate rings.
side, samples = 700, 8
chain_sim = jam(rng.random((side, side)), CHAIN).mean()
chain_formula = (1 - math.exp(-2)) / 2
assert abs(chain_sim - chain_formula) < 1e-3

# Square lattice: simulation of the final state and of the approach to it.
y_points = [0.2, 0.5, 0.8, 1.0]
curves, late = [], []
late_window = 0.02
for _ in range(samples):
    arrival = rng.random((side, side))
    filled = jam(arrival, NEAREST)
    neighbours = sum(np.roll(filled, s, (0, 1)).astype(int) for s in NEAREST)
    assert not np.any(filled & (neighbours > 0))
    assert np.all(filled | (neighbours > 0))
    curves.append([(filled & (arrival < y)).mean() for y in y_points])
    late.append((filled & (arrival > 1 - late_window)).mean() / late_window)
curves = np.array(curves)
sim_theta = curves.mean(axis=0)
sim_error = curves[:, -1].std(ddof=1) / math.sqrt(samples)
late_slope = float(np.mean(late))

# Square lattice: enumerated series, resummed.
counts = growth_counts(12)
series = [mp.mpf(0)] + [(-1)**(n - 1) * mp.mpf(c) / mp.factorial(n)
                        for n, c in enumerate(counts, 1)]


def pade_value(y, top=6, bottom=6):
    p, q = mp.pade(series, top, bottom)
    return mp.polyval(p[::-1], y) / mp.polyval(q[::-1], y)


pade_55, pade_66 = float(pade_value(1, 5, 5)), float(pade_value(1))
theta_j = pade_66
assert abs(pade_55 - pade_66) < 3e-4
series_theta = [float(pade_value(y)) for y in y_points]
for simulated, resummed in zip(sim_theta, series_theta):
    assert abs(simulated - resummed) < 4e-4   # sampling noise near 1e-4
assert abs(sim_theta[-1] - 0.364) < 5e-4
final_slope = float(mp.diff(pade_value, 1))
assert abs(late_slope / final_slope - 1) < 0.05   # finite window and noise

# Missing reactive sites: coverage should equal theta at y = active fraction.
active_fraction = 0.8
diluted_sim = np.mean([jam(rng.random((side, side)), NEAREST,
                           rng.random((side, side)) < active_fraction).mean()
                       for _ in range(2)])
diluted_series = float(pade_value(active_fraction))
assert abs(diluted_sim - diluted_series) < 1e-3

# Wider exclusion, and mobility with a control run.
theta_wide = jam(rng.random((side, side)), WITH_DIAGONALS).mean()
assert theta_wide < 0.25
hop_sweeps = 200
theta_control = lattice_gas(64, 30, False)
theta_mobile = lattice_gas(64, hop_sweeps, True)
assert abs(theta_control - theta_j) < 0.012      # small lattice
assert theta_j + 0.02 < theta_mobile <= 0.5

# Worked example: TiN liner in a trench, rough typical parameters.
lattice_nm = 0.424
spacing_nm = lattice_nm / math.sqrt(2)
site_density = 1 / spacing_nm**2
unit_volume = lattice_nm**3 / 4
full_layer = site_density * unit_volume
trench_width, trench_depth, liner = 20.0, 40.0, 3.0
growth = {"full monolayer": full_layer,
          "nearest-neighbour exclusion": theta_j * full_layer,
          "diagonals also excluded": theta_wide * full_layer,
          "densest packing, 1/2": 0.5 * full_layer}
cycles = {name: math.ceil(liner / h) for name, h in growth.items()}
naive_thickness = cycles["full monolayer"] * theta_j * full_layer

temperature, pressure_torr, sticking, pulse = 673.0, 0.1, 0.01, 2.0
molar_mass = 47.867 + 4 * 35.453
mass = molar_mass * const.atomic_mass
pressure = pressure_torr * const.torr
thermal = const.k * temperature
flux = pressure / math.sqrt(2 * math.pi * mass * thermal)
rate = sticking * flux * (spacing_nm * 1e-9)**2
opening = trench_width - 2 * liner
view = (1 - trench_depth / math.hypot(trench_depth, opening)) / 2
ratio = opening / trench_depth
view_integral = dblquad(lambda z, x: x / (math.pi * (1 + x*x + z*z)**2),
                        0, ratio, -np.inf, np.inf)[0]
assert abs(view_integral / view - 1) < 1e-5
corner_kt = rate * pulse * view
corner_theta = [float(pade_value(1 - math.exp(-m * corner_kt))) for m in (1, 2)]
corner_estimate = theta_j - final_slope * math.exp(-corner_kt)
assert abs(corner_estimate - corner_theta[0]) < 0.05 * (theta_j - corner_theta[0])
diameter = 0.6e-9
free_path_um = thermal / (math.sqrt(2) * math.pi * diameter**2 * pressure) * 1e6
expansion = 9e-6 * (temperature - 298)

print(f"Chain jamming coverage: formula {chain_formula:.5f}, simulated {chain_sim:.5f}")
print("Cluster growth counts c_1..c_12:", *counts)
print(f"Simulation: {samples} periodic lattices of {side} x {side} sites")
for y, s, r in zip(y_points, sim_theta, series_theta):
    print(f"  y = {y:.1f}: theta simulated {s:.5f}, series {r:.5f}")
print(f"Standard error of simulated jamming coverage: {sim_error:.5f}")
print(f"Jamming coverage, Pade [5/5] {pade_55:.6f}, [6/6] {pade_66:.6f}")
print(f"Final slope dtheta/dy at y=1: series {final_slope:.4f}")
print(f"  simulated over last {late_window:.2f} of y: {late_slope:.4f}")
print(f"Active-site fraction {active_fraction:.1f}: theta simulated "
      f"{diluted_sim:.4f}, series {diluted_series:.4f}")
print(f"Diagonals also excluded: theta {theta_wide:.4f}")
print(f"64 x 64 lattice, no hops: theta {theta_control:.4f}")
print(f"64 x 64 lattice, hops, {hop_sweeps} sweeps: theta {theta_mobile:.4f}")
print(f"TiN lattice constant (rough) {lattice_nm:.3f} nm, site spacing {spacing_nm:.3f} nm")
print(f"Site density {site_density:.2f} per nm2, formula-unit volume {unit_volume:.5f} nm3")
print(f"Trench width {trench_width:.0f} nm, depth {trench_depth:.0f} nm, liner {liner:.0f} nm")
for name in growth:
    print(f"  {name}: {growth[name]:.4f} nm/cycle, {cycles[name]} cycles")
print(f"Thickness after {cycles['full monolayer']} cycles at theta_J: {naive_thickness:.2f} nm")
print(f"TiCl4 molar mass {molar_mass:.2f} g/mol, temperature {temperature:.0f} K")
print(f"Pressure {pressure_torr:.1f} Torr, sticking {sticking:.2f} (rough), pulse {pulse:.0f} s")
print(f"Impingement flux {flux:.3e} per m2 per s")
print(f"Attempt rate on open surface {rate:.1f} per site per s")
print(f"Opening after liner {opening:.0f} nm, direct flux fraction at corner {view:.4f}")
print(f"Corner exposure kt (direct flux only) {corner_kt:.2f}")
print(f"Corner theta: one pulse {corner_theta[0]:.5f}, doubled pulse {corner_theta[1]:.5f}")
print(f"Corner theta from exponential law, one pulse: {corner_estimate:.5f}")
print(f"Mean free path (rough diameter {diameter*1e9:.1f} nm) {free_path_um:.0f} um")
print(f"Linear thermal expansion to {temperature:.0f} K (rough) {100*expansion:.2f} percent")
print("OK")
```

Printed output:

```
Chain jamming coverage: formula 0.43233, simulated 0.43195
Cluster growth counts c_1..c_12: 1 4 24 176 1504 14560 156768 1852512 23783264 329070176 4874845920 76898357216
Simulation: 8 periodic lattices of 700 x 700 sites
  y = 0.2: theta simulated 0.14323, series 0.14329
  y = 0.5: theta simulated 0.25613, series 0.25620
  y = 0.8: theta simulated 0.32691, series 0.32677
  y = 1.0: theta simulated 0.36442, series 0.36428
Standard error of simulated jamming coverage: 0.00008
Jamming coverage, Pade [5/5] 0.364002, [6/6] 0.364276
Final slope dtheta/dy at y=1: series 0.1772
  simulated over last 0.02 of y: 0.1758
Active-site fraction 0.8: theta simulated 0.3267, series 0.3268
Diagonals also excluded: theta 0.1871
64 x 64 lattice, no hops: theta 0.3616
64 x 64 lattice, hops, 200 sweeps: theta 0.4797
TiN lattice constant (rough) 0.424 nm, site spacing 0.300 nm
Site density 11.12 per nm2, formula-unit volume 0.01906 nm3
Trench width 20 nm, depth 40 nm, liner 3 nm
  full monolayer: 0.2120 nm/cycle, 15 cycles
  nearest-neighbour exclusion: 0.0772 nm/cycle, 39 cycles
  diagonals also excluded: 0.0397 nm/cycle, 76 cycles
  densest packing, 1/2: 0.1060 nm/cycle, 29 cycles
Thickness after 15 cycles at theta_J: 1.16 nm
TiCl4 molar mass 189.68 g/mol, temperature 673 K
Pressure 0.1 Torr, sticking 0.01 (rough), pulse 2 s
Impingement flux 9.832e+22 per m2 per s
Attempt rate on open surface 88.4 per site per s
Opening after liner 14 nm, direct flux fraction at corner 0.0281
Corner exposure kt (direct flux only) 4.96
Corner theta: one pulse 0.36303, doubled pulse 0.36427
Corner theta from exponential law, one pulse: 0.36304
Mean free path (rough diameter 0.6 nm) 436 um
Linear thermal expansion to 673 K (rough) 0.34 percent
OK
```
